**Confinement line shape and the ambiguity between diameter and envelope**

The program computes the Richter–Campbell–Fauchet Raman line for a crystal of diameter $d$ with envelope $\exp(-\alpha r^2/d^2)$, using round parameters of rough silicon size. The line depends on $d$ and $\alpha$ only through $d/\sqrt\alpha$. The program asserts this by inverting a redshift of 3 cm⁻¹ with numerically transformed envelopes, and by comparing separate finite differences in $d$ and $\alpha$. It also asserts the Gaussian and hard-wall transforms, the radial reduction against a Cartesian sum, and the weak- and strong-confinement laws for redshift and asymmetry in the parabolic model. The inferred diameters are 1.0 nm for $\alpha=2$, 2.6 nm for $\alpha=4\pi^2/3$ and 6.3 nm for $\alpha=8\pi^2$. All three belong to the same line, with asymmetry 1.80, defined as the low-frequency half-width divided by the high-frequency one. The output further shows that a hard-wall envelope with the same diameter and the same mean square wave number as the Gaussian for $\alpha=4\pi^2/3$ gives a similar but not identical line.

## Program and output

```python
"""Raman line of a confined optical phonon (Richter-Campbell-Fauchet model).

Result under test: for the envelope W(r) = exp(-alpha r^2/d^2), the line is
I(w) = integral q^2 exp(-q^2 d^2/(2 alpha)) / ((w-w(q))^2 + gamma^2) dq,
and its shape depends on d and alpha only through d/sqrt(alpha).
d: diameter (nm); alpha: envelope parameter; q: wave number (1/nm);
w(q): phonon dispersion (1/cm); gamma: half of the natural full width (1/cm);
beta: curvature in w = w0 - beta q^2; theta = 2 alpha beta/d^2 (1/cm).
Redshift = w0 - peak. Asymmetry = low-side / high-side half-width at half height.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.special import erfc, lambertw

# Round model parameters
OMEGA_0 = 520.0
OMEGA_X = 410.0
LATTICE = 0.54
NATURAL_WIDTH = 4.0
GAMMA = NATURAL_WIDTH / 2
Q_ZONE = 2 * np.pi / LATTICE
BETA = (OMEGA_0**2 - OMEGA_X**2) * LATTICE**2 / (64 * OMEGA_0)
ALPHA_RICHTER = 2.0
ALPHA_CF = 8 * np.pi**2

GL_X, GL_W = np.polynomial.legendre.leggauss(600)


def interval_nodes(upper):
    return 0.5 * upper * (GL_X + 1), 0.5 * upper * GL_W


def dispersion(q):
    drop = (OMEGA_0**2 - OMEGA_X**2) * (1 - np.cos(q * LATTICE / 4))
    return np.sqrt(OMEGA_0**2 - drop)


def gaussian(r, d, alpha):
    return np.exp(-alpha * r**2 / d**2)


def radial_transform(envelope, r_max, q):
    """Three-dimensional Fourier transform of a radial function, over 4 pi."""
    r, wr = interval_nodes(r_max)
    return np.sinc(np.outer(q, r) / np.pi) @ (wr * r**2 * envelope(r))


def line_metrics(weights, drops, gamma):
    """Redshift and two half-widths of a sum of Lorentzians at -drops."""
    def intensity(x):
        return np.sum(weights / ((x + drops)**2 + gamma**2))

    def slope(x):
        y = x + drops
        return -2 * np.sum(weights * y / (y**2 + gamma**2)**2)

    grid = np.linspace(-drops.max() - 5 * gamma, 5 * gamma, 800)
    values = np.array([intensity(x) for x in grid])
    top = int(np.argmax(values))
    options = dict(xtol=1e-13, rtol=1e-14)
    peak = brentq(slope, grid[top - 1], grid[top + 1], **options)
    height = intensity(peak)

    def excess(x):
        return intensity(x) / height - 0.5

    left = top - 1
    while values[left] > height / 2:
        left -= 1
    right = top + 1
    while values[right] > height / 2:
        right += 1
    low = brentq(excess, grid[left], peak, **options)
    high = brentq(excess, peak, grid[right], **options)
    return -peak, peak - low, high - peak


def confined_line(d, alpha, cutoff=Q_ZONE):
    q, wq = interval_nodes(cutoff)
    weights = wq * q**2 * np.exp(-q**2 * d**2 / (2 * alpha))
    return line_metrics(weights, OMEGA_0 - dispersion(q), GAMMA)


def line_from_real_space(d, alpha):
    """Same line, with the envelope transformed numerically."""
    q, wq = interval_nodes(Q_ZONE)
    c = radial_transform(lambda r: gaussian(r, d, alpha),
                         6 * d / np.sqrt(alpha), q)
    return line_metrics(wq * q**2 * c**2, OMEGA_0 - dispersion(q), GAMMA)


# Gaussian transform against direct quadrature
q_test = np.linspace(0, 10, 41)
for alpha in (ALPHA_RICHTER, ALPHA_CF):
    c = radial_transform(lambda r: gaussian(r, 4.0, alpha),
                         24 / np.sqrt(alpha), q_test)
    expected = np.exp(-q_test**2 * 16 / (4 * alpha))
    assert np.max(np.abs(c / c[0] - expected)) < 1e-10

# Curvature from finite differences of the dispersion
step = 0.01
curvature = (OMEGA_0 - dispersion(step)) / step**2
assert abs(curvature / BETA - 1) < 1e-4

# Hard-wall envelope: second moment and transform
d_ref = 4.0
radius = d_ref / 2


def hard_wall(r):
    return np.sin(np.pi * r / radius) / r


def mean_q_squared(envelope, r_max):
    r, wr = interval_nodes(r_max)
    h = 1e-6 * r
    derivative = (envelope(r + h) - envelope(r - h)) / (2 * h)
    return (np.sum(wr * r**2 * derivative**2)
            / np.sum(wr * r**2 * envelope(r)**2))


wall_moment = mean_q_squared(hard_wall, radius) * d_ref**2
assert abs(wall_moment / (4 * np.pi**2) - 1) < 1e-6
ALPHA_MATCH = 4 * np.pi**2 / 3
gauss_moment = mean_q_squared(lambda r: gaussian(r, d_ref, ALPHA_MATCH),
                              6 * d_ref / np.sqrt(ALPHA_MATCH)) * d_ref**2
assert abs(gauss_moment / wall_moment - 1) < 1e-6


def hard_wall_transform(q, d):
    x = q * d / 2
    return np.pi**2 * np.sin(x) / (x * (np.pi**2 - x**2))


q_wall = np.linspace(0.13, 10.0, 37)
c_wall = radial_transform(hard_wall, radius, q_wall)
c_zero = radial_transform(hard_wall, radius, np.array([0.0]))[0]
assert np.allclose(c_wall / c_zero, hard_wall_transform(q_wall, d_ref),
                   atol=1e-9)

# Radial reduction against a Cartesian sum over wave vectors
sigma_q = np.sqrt(ALPHA_MATCH) / d_ref
axis = np.linspace(-7 * sigma_q, 7 * sigma_q, 71)
s = axis**2
q_cart = np.sqrt(s[:, None, None] + s[None, :, None] + s[None, None, :])
w_cart = np.exp(-q_cart**2 * d_ref**2 / (2 * ALPHA_MATCH))
q_rad, wq_rad = interval_nodes(Q_ZONE)
w_rad = wq_rad * q_rad**2 * np.exp(-q_rad**2 * d_ref**2 / (2 * ALPHA_MATCH))
for omega in (510.0, 517.0, 523.0):
    cart = np.sum(w_cart / ((omega - dispersion(q_cart))**2 + GAMMA**2))
    rad = np.sum(w_rad / ((omega - dispersion(q_rad))**2 + GAMMA**2))
    assert abs(cart / w_cart.sum() / (rad / w_rad.sum()) - 1) < 1e-6

# Parabolic dispersion without cutoff: weak and strong confinement
u = np.linspace(0, 6, 60001)
u_weight = u**2 * np.exp(-u**2)


def parabolic_line(theta, gamma):
    return line_metrics(u_weight, theta * u**2, gamma)


t = 0.01
shift, low, high = parabolic_line(t, 1.0)
assert abs((1.5 - shift / t) / (6 * t**2) - 1) < 0.05
assert abs((low / high - 1) / (12 * t**3) - 1) < 0.05

near = -0.5 * lambertw(-1 / (4 * np.e), 0).real
far = -0.5 * lambertw(-1 / (4 * np.e), -1).real
strong_asymmetry = (far - 0.5) / (0.5 - near)
shift, low, high = parabolic_line(1.0, 1e-3)
assert abs(shift / 0.5 - 1) < 0.02
assert abs(low / high / strong_asymmetry - 1) < 0.02

print(f"Zone-centre frequency: {OMEGA_0:.0f} cm^-1")
print(f"Zone-edge frequency: {OMEGA_X:.0f} cm^-1")
print(f"Lattice constant: {LATTICE:.2f} nm")
print(f"Natural full width: {NATURAL_WIDTH:.1f} cm^-1")
print(f"Zone cutoff: {Q_ZONE:.3f} nm^-1")
print(f"Curvature beta: {BETA:.4f} cm^-1 nm^2")

choices = [("Richter", ALPHA_RICHTER), ("Matched", ALPHA_MATCH),
           ("Campbell-Fauchet", ALPHA_CF)]
for name, alpha in choices:
    r, wr = interval_nodes(0.5)
    inside = np.sum(wr * r**2 * gaussian(r, 1.0, alpha)**2)
    r2, wr2 = interval_nodes(6 / np.sqrt(alpha))
    norm = np.sum(wr2 * r2**2 * gaussian(r2, 1.0, alpha)**2)
    rms = np.sqrt(np.sum(wr2 * r2**4 * gaussian(r2, 1.0, alpha)**2) / norm)
    outside = (erfc(np.sqrt(alpha / 2))
               + np.sqrt(2 * alpha / np.pi) * np.exp(-alpha / 2))
    assert abs(1 - inside / norm - outside) < 1e-9
    print(f"{name}: alpha {alpha:.3f}, edge amplitude "
          f"{gaussian(0.5, 1.0, alpha):.2e}, outside {outside:.2e}, "
          f"rms radius/d {rms:.3f}")

print("Parabolic model: theta/gamma, redshift*d^2/(alpha*beta), asymmetry")
for ratio in (0.1, 1.0, 10.0, 100.0):
    shift, low, high = parabolic_line(ratio, 1.0)
    print(f"  {ratio:.1f}, {2 * shift / ratio:.3f}, {low / high:.4f}")
print(f"Strong-confinement limit of asymmetry: {strong_asymmetry:.3f}")

print("d (nm), redshift (cm^-1), full width (cm^-1), asymmetry")
for name, alpha in choices:
    print(f"{name}:")
    previous = np.inf
    for d in (2.0, 3.0, 4.0, 6.0, 8.0, 10.0):
        shift, low, high = confined_line(d, alpha)
        assert 0 < shift < previous and low > high
        previous = shift
        print(f"  {d:.0f}, {shift:.3f}, {low + high:.3f}, {low / high:.4f}")

# Invert one redshift, starting from the real-space envelopes
target = 3.0
inferred = []
for name, alpha in choices:
    root = np.sqrt(alpha)
    d_fit = brentq(lambda d: line_from_real_space(d, alpha)[0] - target,
                   0.45 * root, 5 * root, xtol=1e-9)
    inferred.append(d_fit)
    print(f"Diameter for redshift {target:.1f} cm^-1, {name}: {d_fit:.3f} nm")
assert abs(inferred[2] / inferred[0] / (2 * np.pi) - 1) < 1e-6
assert abs(inferred[1] / inferred[0]
           / np.sqrt(ALPHA_MATCH / ALPHA_RICHTER) - 1) < 1e-6
line_a = line_from_real_space(inferred[0], ALPHA_RICHTER)
line_b = line_from_real_space(inferred[2], ALPHA_CF)
assert np.allclose(line_a, line_b, rtol=1e-6)
print(f"Ratio of largest to smallest diameter: {inferred[2]/inferred[0]:.4f}")
print(f"Common asymmetry at that redshift: {line_a[1] / line_a[2]:.4f}")

# Logarithmic sensitivities from separate finite differences
for d in (3.0, 5.0, 10.0):
    e = 1e-3
    by_d = np.log(line_from_real_space(d * np.exp(e), ALPHA_CF)[0]
                  / line_from_real_space(d * np.exp(-e), ALPHA_CF)[0]) / (2*e)
    by_a = np.log(line_from_real_space(d, ALPHA_CF * np.exp(e))[0]
                  / line_from_real_space(d, ALPHA_CF * np.exp(-e))[0]) / (2*e)
    assert abs(by_a + by_d / 2) < 1e-4
    print(f"Campbell-Fauchet, d {d:.0f} nm: dln(shift)/dln(d) {by_d:.3f}, "
          f"dln(shift)/dln(alpha) {by_a:.3f}")

# Cutoff sphere with the same volume as the fcc Brillouin zone
q_equal = (24 * np.pi**2)**(1 / 3) / LATTICE
zone_volume = 4 * (2 * np.pi / LATTICE)**3
assert abs(4 * np.pi * q_equal**3 / 3 / zone_volume - 1) < 1e-12
print(f"Equal-volume cutoff: {q_equal:.3f} nm^-1")
for d in (2.0, 3.0):
    shift, low, high = confined_line(d, ALPHA_CF, q_equal)
    print(f"  Campbell-Fauchet, d {d:.0f} nm: redshift {shift:.3f} cm^-1, "
          f"asymmetry {low / high:.4f}")

for d in (2.0, 4.0):
    q, wq = interval_nodes(Q_ZONE)
    weights = wq * q**2 * hard_wall_transform(q, d)**2
    shift, low, high = line_metrics(weights, OMEGA_0 - dispersion(q), GAMMA)
    print(f"Hard-wall envelope, d {d:.0f} nm: redshift {shift:.3f} cm^-1, "
          f"full width {low + high:.3f} cm^-1, asymmetry {low / high:.4f}")

print("ALL CHECKS PASSED")
```

Running it gives:

```
Zone-centre frequency: 520 cm^-1
Zone-edge frequency: 410 cm^-1
Lattice constant: 0.54 nm
Natural full width: 4.0 cm^-1
Zone cutoff: 11.636 nm^-1
Curvature beta: 0.8964 cm^-1 nm^2
Richter: alpha 2.000, edge amplitude 6.07e-01, outside 5.72e-01, rms radius/d 0.612
Matched: alpha 13.159, edge amplitude 3.73e-02, outside 4.30e-03, rms radius/d 0.239
Campbell-Fauchet: alpha 78.957, edge amplitude 2.68e-09, outside 5.14e-17, rms radius/d 0.097
Parabolic model: theta/gamma, redshift*d^2/(alpha*beta), asymmetry
  0.1, 2.905, 1.0091
  1.0, 1.948, 1.4865
  10.0, 1.169, 2.6807
  100.0, 1.019, 2.9724
Strong-confinement limit of asymmetry: 2.998
d (nm), redshift (cm^-1), full width (cm^-1), asymmetry
Richter:
  2, 1.066, 5.014, 1.1850
  3, 0.545, 4.290, 1.0452
  4, 0.323, 4.104, 1.0122
  6, 0.148, 4.022, 1.0014
  8, 0.084, 4.007, 1.0003
  10, 0.054, 4.003, 1.0001
Matched:
  2, 4.332, 13.631, 2.0860
  3, 2.372, 7.922, 1.6207
  4, 1.556, 5.963, 1.3502
  6, 0.830, 4.643, 1.1140
  8, 0.509, 4.254, 1.0385
  10, 0.339, 4.114, 1.0138
Campbell-Fauchet:
  2, 20.166, 66.152, 2.6997
  3, 9.626, 30.998, 2.5497
  4, 5.955, 18.815, 2.3068
  6, 3.193, 10.196, 1.8489
  8, 2.096, 7.217, 1.5329
  10, 1.510, 5.864, 1.3342
Diameter for redshift 3.0 cm^-1, Richter: 0.996 nm
Diameter for redshift 3.0 cm^-1, Matched: 2.555 nm
Diameter for redshift 3.0 cm^-1, Campbell-Fauchet: 6.259 nm
Ratio of largest to smallest diameter: 6.2832
Common asymmetry at that redshift: 1.7998
Campbell-Fauchet, d 3 nm: dln(shift)/dln(d) -1.732, dln(shift)/dln(alpha) 0.866
Campbell-Fauchet, d 5 nm: dln(shift)/dln(d) -1.527, dln(shift)/dln(alpha) 0.764
Campbell-Fauchet, d 10 nm: dln(shift)/dln(d) -1.489, dln(shift)/dln(alpha) 0.745
Equal-volume cutoff: 11.458 nm^-1
  Campbell-Fauchet, d 2 nm: redshift 20.165 cm^-1, asymmetry 2.6989
  Campbell-Fauchet, d 3 nm: redshift 9.625 cm^-1, asymmetry 2.5497
Hard-wall envelope, d 2 nm: redshift 4.560 cm^-1, full width 13.442 cm^-1, asymmetry 1.9435
Hard-wall envelope, d 4 nm: redshift 1.564 cm^-1, full width 5.718 cm^-1, asymmetry 1.2667
ALL CHECKS PASSED
```
